Notes: proton drift parameters from four interface-trap readings

Data

A 35 nm dry oxide on silicon is held at an oxide field of +2 × 10⁶ V/cm and 295 K. The positive gate drives H⁺ towards the silicon. A short radiation pulse ends at t = 0, and I have the added interface-trap density ΔN at four later times. The readings are made up for this exercise and rounded as data are:

t₁ = 0.1 s: ΔN₁ = 7.7 × 10⁹ cm⁻²
t₂ = 10 s: ΔN₂ = 4.35 × 10¹⁰ cm⁻²
tₘ = 1000 s: ΔNₘ = 1.64 × 10¹¹ cm⁻²
t₃ = 10⁵ s: ΔN₃ = 2.24 × 10¹¹ cm⁻²

Each reading has an independent relative standard error r = 0.02. The times carry no error. I want the dispersion exponent α, the transit time scale t_d and the final density N_s. Readings 1, 2 and 3 fix them, and I hold back reading m as a check.

Model

Build-up has two stages. In the first, the pulse releases H⁺ uniformly through the oxide, and I take this as complete at t = 0. In the second, the protons hop to the interface. Each arrival makes a trap with the same probability, no trap anneals, no proton is lost on the way, and the field stays constant.

The hops have length l, so the thickness is d = Nl. I assume l = 1 nm for the model, which gives N = 35. Between sites of otherwise equal energy, detailed balance sets the ratio of backward to forward hop rates at exp(−qEl/kT) = 3.8 × 10⁻⁴. I therefore drop backward hops.

The waits between hops are independent. Their density has the Laplace transform

ψ(s) = 1/[1 + (sτ)^α], with 0 < α < 1.

A proton k hops from the interface has an arrival-time density with transform ψᵏ. With equal release at k = 1 … N, the arrived fraction F(t) has the transform

F̂(s) = (1/(sN)) Σₖ ψᵏ = {1 − [1 + (sτ)^α]^(−N)} / [sN(sτ)^α].

The geometric sum gives the last form. I now define

t_d = τ(d/l)^(1/α), u = (s t_d)^α = (d/l)(sτ)^α

and let N grow at fixed t_d. The bracket [1 + u/N]^(−N) tends to e^(−u), so

F̂(s) = (1 − e^(−u))/(su).

In this limit τ and l enter through t_d alone. The curve cannot separate them.

Into the time domain

I expand F̂ in powers of u and invert term by term, using s^(αm−1) → t^(−αm)/Γ(1 − αm). On a Hankel contour this is allowed because α < 1: the factor e^(−|s|t) outweighs the growth e^(|s|^α t_d^α) of the summed moduli. With z = (t_d/t)^α,

F(z) = Σₘ₌₀^∞ (−z)ᵐ / [(m+1)! Γ(1 − αm)].

The late law is the start of this series:

F ≈ 1 − (t_d/t)^α / [2Γ(1 − α)], for t ≫ t_d.

For the early law I go back to the transform. At large s the term e^(−u) drops out and F̂ → 1/(su), so

F ≈ (t/t_d)^α / Γ(1 + α), for t ≪ t_d.

I also need to know that the inversion has one answer. Let T be the arrival time, in units of t_d, of a proton released at distance d. Its density has the transform exp(−s^α), a one-sided stable law. A proton released at distance yd has an arrival time distributed as t_d y^(1/α) T. Put M = T^(−α). The proton has arrived by time t if y ≤ M/z, and averaging over uniform y gives

F = ⟨min(1, M/z)⟩, zF = ⟨min(z, M)⟩.

Since M takes arbitrarily large values, zF rises strictly with z. Its upper limit is ⟨M⟩ = 1/Γ(1 + α), which is the early law again.

Inversion

Assume for now that readings 1 and 2 lie on the early law. I check this below. Their ratio then contains neither N_s nor t_d:

α = ln(ΔN₂/ΔN₁)/ln(t₂/t₁) = 0.376.

Reading 3 is N_s F(z₃), with z₃ = (t_d/t₃)^α. Dividing by the early law at t₂ removes N_s:

z₃F(z₃) = (ΔN₃/ΔN₂)(t₂/t₃)^α / Γ(1 + α) = 0.182.

A solution exists if the right side is below 1/Γ(1 + α) = 1.13. In terms of the data, reading 3 must lie below the continued early power law, and it does. By the monotonic rise of zF the root is unique:

z₃ = 0.194, F(z₃) = 0.934.

The other two parameters follow:

t_d = t₃ z₃^(1/α) = 1280 s
N_s = ΔN₃/F(z₃) = 2.40 × 10¹¹ cm⁻²

So at the last reading a fraction 0.066 of the protons is still on its way. Had I taken ΔN₃ for the plateau, N_s would have come out low by the factor F(z₃). At fixed early data t_d ∝ N_s^(1/α), so t_d would have been low by the factor F(z₃)^(1/α) = 0.834.

Checks on the inversion

First, the early law. I put the inferred parameters into the full series at t₂. The result differs from ΔN₂ by less than one part in a thousand. The relative shortfall against the early law is 1 − Γ(1 + α)zF, which shrinks as z grows, so it is smaller still at t₁.

Second, the reading I held back. The model gives 1.62 × 10¹¹ cm⁻² at tₘ, against the reading 1.64 × 10¹¹ cm⁻². The difference is within the relative error r.

Third, the limit of large N. At finite N the first-order term of the late deficit, z/[2Γ(1 − α)], is multiplied by 1 + 1/N. At reading 3 this term shifts F by 0.0019, which is less than r.

How the data errors carry through

Write nᵢ = ln ΔNᵢ, L = ln(t₂/t₁) and ρ = ln(t₃/t₂). The exponent is linear in the logarithms:

δα = (δn₂ − δn₁)/L, so σ(α) = √2 r/L = 0.0061.

For t_d I take the logarithm of the equation for z₃:

ln z₃ + ln F(z₃) = n₃ − n₂ − αρ − ln Γ(1 + α).

Two derivatives of the series enter, both taken at z₃:

ε = 1 + ∂ln F/∂ln z = (1/F) Σₘ (−z)ᵐ/[m! Γ(1 − αm)] = 0.931
g = ∂ln F/∂α at fixed z = (1/F) Σₘ m(−z)ᵐ ψ₀(1 − αm)/[(m+1)! Γ(1 − αm)] = 0.0905

Here ψ₀ is the digamma function. With B = ρ + ψ₀(1 + α) + g, differentiation gives

ε δln z₃ = δn₃ − δn₂ − B δα.

From ln t_d = ln t₃ + (ln z₃)/α I get

δln t_d = (δln z₃)/α − (ln z₃) δα/α².

Substituting for δln z₃ and collecting terms:

δln t_d = [δn₃ − δn₂ − Q δα]/(αε), with Q = B + ε(ln z₃)/α.

Now I insert δα and read off the three coefficients:

on δn₁: (Q/L)/(αε) = 3.20
on δn₂: −(1 + Q/L)/(αε) = −6.05
on δn₃: 1/(αε) = 2.86

They sum to zero. A calibration error that multiplies all three readings by one factor therefore leaves t_d alone, and it leaves α alone too. For independent errors I add the squares:

σ(ln t_d) = r√(c₁² + c₂² + c₃²) = 0.15.

The largest coefficient belongs to reading 2. It enters twice: through the slope, and as the anchor of the early law.

The final density obeys ln N_s = n₃ − ln F(z₃), so

δln N_s = δn₃ + (1 − ε) δln z₃ − g δα.

With D = [(1 − ε)B/ε + g]/L, the coefficients on δn₁, δn₂ and δn₃ are

D = 0.167, −(1 − ε)/ε − D = −0.241, 1/ε = 1.07.

These sum to one, so a common calibration error passes in full into N_s. For independent errors σ(ln N_s) = 0.022. The density is better determined than the time scale.

What the parameters say

The half-time follows from F(z_h) = 1/2, whose root is z_h = 1.97:

t_half = t_d z_h^(−1/α) = 212 s at the central parameters.

Since z_h depends on α alone, t_half is proportional to t_d. At fixed field, l and τ this means

t_half ∝ d^(1/α), with 1/α = 2.66.

Doubling the oxide to 70 nm at the same field multiplies the half-time by 2^(1/α) = 6.32. The error of that factor comes from α alone:

σ(ln factor) = (ln 2) σ(α)/α² = 0.030.

For the assumed hop length, τ = t_d(l/d)^(1/α) = 0.10 s. This number belongs to the model. At fixed t_d and α it scales as l^(1/α), so another choice of l moves τ and leaves the fitted curve where it is.

Result

α = 0.376 ± 0.0061
t_d = 1280 s, with a relative standard error of 0.15
N_s = 2.40 × 10¹¹ cm⁻², with a relative standard error of 0.022

The errors are first order in r. The values hold for uniform release completed at t = 0, one-way hops with independent waits, a constant field and a fixed trap yield per arriving proton.